# Linear divergence of charged-slab energies with cell height in periodic cells: verification in Python

```python
"""
Result under test: a charge q confined to a slab, in a periodic cell of lateral
area A and height L with a uniform neutralizing background, has the energy
    E(L) = pi q^2 L / (6 A) + constant + O(1/L)       (Hartree atomic units),
so it diverges linearly with L at fixed A.
Symbols: P and Q2 are the first and second moments along z of the slab charge,
d is the slab thickness, eps its permittivity, g an in-plane wave vector.
In the worked example energies are in eV and lengths in nm, and the factor
coulomb = e^2/(4 pi eps0) multiplies each product of two charges.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc

pi = np.pi


# ---- Gaussian charge sheets: reciprocal sum against the moment formula ----
def reciprocal_energy(charges, centres, widths, area, height):
    wave = 2 * pi * np.arange(1, 801) / height
    structure = sum(c * np.exp(-0.5 * (wave * s) ** 2 - 1j * wave * z)
                    for c, z, s in zip(charges, centres, widths))
    return 4 * pi / (area * height) * np.sum(abs(structure) ** 2 / wave ** 2)


def moment_energy(charges, centres, widths, area, height):
    total = charges.sum()
    first = np.sum(charges * centres)
    second = np.sum(charges * (centres ** 2 + widths ** 2))
    spread = np.sqrt(widths[:, None] ** 2 + widths[None, :] ** 2)
    gap = abs(centres[:, None] - centres[None, :])
    mean_distance = (spread * np.sqrt(2 / pi) * np.exp(-gap ** 2 / (2 * spread ** 2))
                     + gap * erf(gap / (spread * np.sqrt(2))))
    pair = np.sum(np.outer(charges, charges) * mean_distance)
    return (pi * total ** 2 * height / (6 * area) - pi / area * pair
            + 2 * pi / (area * height) * (total * second - first ** 2))


trial = (np.array([1.4, -0.9, 0.5]), np.array([-1.0, 0.7, 2.0]),
         np.array([0.5, 0.8, 0.6]))
for height in (16.0, 30.0, 60.0):
    assert abs(reciprocal_energy(*trial, 7.0, height)
               - moment_energy(*trial, 7.0, height)) < 1e-9


# ---- Point charge in a 1 x 1 x L cell: full three-dimensional Ewald sum ----
def ewald_energy(height, alpha=3.0):
    n = np.arange(-5, 6)
    x, y, z = np.meshgrid(n, n, n * height, indexing="ij")
    r = np.sqrt(x ** 2 + y ** 2 + z ** 2).ravel()
    r = r[r > 1e-12]
    m = np.arange(-7, 8)
    top = int(np.ceil(7 * height)) + 1
    mz = np.arange(-top, top + 1)
    gx, gy, gz = np.meshgrid(2 * pi * m, 2 * pi * m, 2 * pi * mz / height,
                             indexing="ij")
    g2 = (gx ** 2 + gy ** 2 + gz ** 2).ravel()
    g2 = g2[g2 > 1e-12]
    return 0.5 * (np.sum(erfc(alpha * r) / r)
                  + 4 * pi / height * np.sum(np.exp(-g2 / (4 * alpha ** 2)) / g2)
                  - 2 * alpha / np.sqrt(pi) - pi / (height * alpha ** 2))


def point_height_dependence(height):
    m = np.arange(-7, 8)
    gx, gy = np.meshgrid(2 * pi * m, 2 * pi * m)
    g = np.hypot(gx, gy).ravel()
    g = g[g > 1e-12]
    return pi * height / 6 + np.sum(2 * pi / g / np.expm1(g * height))


ewald_heights = (0.8, 1.0, 2.0, 4.0)
ewald_values = [ewald_energy(height) for height in ewald_heights]
for height, value in zip(ewald_heights, ewald_values):
    expected = point_height_dependence(height) - point_height_dependence(4.0)
    assert abs(value - ewald_values[-1] - expected) < 1e-9
lateral_constant = ewald_values[-1] - pi * 4.0 / 6


# ---- Self-consistent Hartree slab: can relaxation change the slope? ----
def hartree_slab(points, step=0.25, area=20.0, electrons=2):
    height = points * step
    z = (np.arange(points) - points // 2) * step
    wave = 2 * pi * np.fft.fftfreq(points, step)
    kinetic = np.fft.ifft(0.5 * wave[:, None] ** 2
                          * np.fft.fft(np.eye(points), axis=0), axis=0).real
    kinetic = 0.5 * (kinetic + kinetic.T)
    kernel = np.zeros(points)
    kernel[1:] = 4 * pi / wave[1:] ** 2

    def gaussian(centre, width):
        return (np.exp(-(z - centre) ** 2 / (2 * width ** 2))
                / (width * np.sqrt(2 * pi)))

    def potential(density):
        return np.fft.ifft(kernel * np.fft.fft(density)).real

    ions = (2 * gaussian(-1.0, 0.6) + gaussian(1.5, 0.6)) / area
    cloud = electrons * gaussian(0.0, 1.0) / area
    converged = False
    for _ in range(400):
        phi = potential(ions - cloud)
        _, vector = eigh(kinetic - np.diag(phi), subset_by_index=[0, 0])
        orbital = vector[:, 0]
        new_cloud = electrons * orbital ** 2 / (step * area)
        change = np.max(abs(new_cloud - cloud))
        if change < 1e-10:
            converged = True
            break
        cloud = cloud + 0.4 * (new_cloud - cloud)
    assert converged
    rho = ions - new_cloud
    energy = (electrons * orbital @ kinetic @ orbital
              + 0.5 * area * step * np.sum(rho * potential(rho)))
    sigma, first, second = (step * np.sum(rho * z ** k) for k in (0, 1, 2))
    slope = (pi * sigma ** 2 * area / 6
             - 2 * pi * area * (sigma * second - first ** 2) / height ** 2)
    return height, energy, slope


hartree_rows = []
for points in (96, 192):
    height, _, predicted_slope = hartree_slab(points)
    low, high = hartree_slab(points - 2), hartree_slab(points + 2)
    measured_slope = (high[1] - low[1]) / (high[0] - low[0])
    assert abs(measured_slope - predicted_slope) < 1e-5
    hartree_rows.append((height, measured_slope, predicted_slope))
hartree_limit = pi / (6 * 20.0)
assert (abs(hartree_rows[1][1] - hartree_limit)
        < 0.5 * abs(hartree_rows[0][1] - hartree_limit))

# ---- Worked example: round values for a thin oxide film, no single material ----
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9        # eV nm
hbar2_over_m = const.hbar ** 2 / const.m_e / const.e * 1e18  # eV nm^2
side, thickness = 1.5, 1.5                                   # nm
area = side ** 2
eps_electronic, eps_static = 4.0, 10.0
band_gap, level_depth = 6.0, 4.0                             # eV
breakdown_field = 10.0                                       # MV/cm
charge_width = 0.1                                           # nm
anneal_temperature = 1200.0                                  # K


def slab_energy(height, eps):
    inside = (thickness - thickness ** 2 / height
              + thickness ** 3 / (3 * height ** 2))
    return pi * coulomb / (2 * area) * (height / 3 - (1 - 1 / eps) * inside)


def solved_slab_energy(height, eps, position, step):
    """Finite-volume solution of the periodic dielectric Poisson equation."""
    cells = int(round(height / step))
    middle = -height / 2 + (np.arange(cells) + 0.5) * step
    link = np.where(abs(middle) < thickness / 2, eps, 1.0)
    charge = np.full(cells, -1.0 / cells)
    charge[int(round((position + height / 2) / step))] += 1.0
    band = np.zeros((2, cells - 1))
    band[1] = link[:-1] + link[1:]
    band[0, 1:] = -link[1:-1]
    phi = solveh_banded(band, 4 * pi * step * charge[1:])
    return 0.5 * coulomb / area * np.sum(charge[1:] * phi)


heights = (3.0, 5.0, 10.0, 20.0)
for height in heights:
    for eps in (eps_electronic, eps_static):
        assert abs(solved_slab_energy(height, eps, 0.0, 0.005)
                   - slab_energy(height, eps)) < 2e-5

slope = pi * coulomb / (6 * area)
off_centre_slope = (solved_slab_energy(210.0, eps_electronic, 0.5, 0.05)
                    - solved_slab_energy(200.0, eps_electronic, 0.5, 0.05)) / 10
assert abs(off_centre_slope / slope - 1) < 1e-3


# ---- Leakage of an excess electron (q = -1) into the vacuum ----
def potential_drop(height):
    return pi * coulomb * height / (2 * area) * (1 - thickness / height) ** 2


def zero_point(height):
    return 0.5 * np.sqrt(4 * pi * coulomb / (area * height) * hbar2_over_m)


leak_height = brentq(lambda h: potential_drop(h) - zero_point(h) - level_depth,
                     3.0, 40.0)
grid = np.linspace(thickness / 2, leak_height - thickness / 2, 3002)
spacing = grid[1] - grid[0]
sheet_kernel = 2 * pi * coulomb / area * (-grid + grid ** 2 / leak_height)
well = (sheet_kernel - sheet_kernel[0])[1:-1]
vacuum_level = eigh_tridiagonal(
    well + hbar2_over_m / spacing ** 2,
    np.full(well.size - 1, -0.5 * hbar2_over_m / spacing ** 2),
    select="i", select_range=(0, 0))[0][0]
assert abs(vacuum_level + level_depth) < 2e-3

# ---- Sizes of the neglected effects ----
vacuum_field = 2 * pi * coulomb / area                       # V/nm
inner_field = vacuum_field / eps_electronic
band_tilt = inner_field * thickness / 2
width_shift = (-pi * coulomb / (area * eps_electronic)
               * 2 * charge_width / np.sqrt(pi))
g_min = 2 * pi / side
lateral_bound = (0.5 * coulomb * 4 * 2 * pi / (area * g_min)
                 * 2 * np.cosh(g_min * thickness) / np.expm1(g_min * heights[0]))
thermal = const.k * anneal_temperature / const.e
rise = slab_energy(5.0, eps_electronic) - slab_energy(3.0, eps_electronic)

print("POINT CHARGE IN A 1 x 1 x L CELL (Ewald, units e^2/(4 pi eps0 a))")
for height, value in zip(ewald_heights, ewald_values):
    print(f"L/a = {height:.1f}: energy = {value:.6f}")
print(f"constant left after removing pi L/(6 a): {lateral_constant:.6f}")
print("SELF-CONSISTENT HARTREE SLAB (q = +1, A = 20 bohr^2)")
for height, measured, predicted in hartree_rows:
    print(f"L = {height:.0f} bohr: dE/dL computed {measured:.6f}, "
          f"formula {predicted:.6f} Ha/bohr")
print(f"limit pi q^2/(6A) = {hartree_limit:.6f} Ha/bohr")
print("WORKED EXAMPLE (rough round inputs; E uses electronic permittivity)")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"lateral side = {side:.2f} nm, area = {area:.3f} nm^2")
print(f"slab thickness = {thickness:.2f} nm")
print(f"permittivity: electronic {eps_electronic:.0f}, static {eps_static:.0f}")
print(f"slope = {slope:.4f} eV/nm = "
      f"{slope / const.physical_constants['Hartree energy in eV'][0] * const.physical_constants['Bohr radius'][0] * 1e9:.3e} Ha/bohr")
print(f"slope, off-centre sheet (0.5 nm), L 200-210 nm = "
      f"{off_centre_slope:.4f} eV/nm")
for height in heights:
    value = slab_energy(height, eps_electronic)
    print(f"L = {height:.0f} nm (vacuum {height - thickness:.1f} nm): "
          f"E = {value:.3f} eV, E - slope*L = {value - slope * height:.3f} eV")
limit = -pi * coulomb * thickness / (2 * area) * (1 - 1 / eps_electronic)
print(f"limit of E - slope*L = {limit:.3f} eV")
print(f"rise from L = 3 to 5 nm = {rise:.3f} eV")
print(f"kT at {anneal_temperature:.0f} K = {thermal:.4f} eV")
print(f"false Boltzmann factor exp(-rise/kT) = {np.exp(-rise / thermal):.2e}")
print("NEGLECTED EFFECTS (uniform sheet, electronic permittivity, unless stated)")
print(f"field at sheet, large L: vacuum value {10 * vacuum_field:.1f} MV/cm, "
      f"in slab {10 * inner_field:.1f} MV/cm")
print(f"rough breakdown field (input) = {breakdown_field:.0f} MV/cm, "
      f"ratio {10 * inner_field / breakdown_field:.2f}")
print(f"band tilt over half slab = {band_tilt:.3f} eV, "
      f"rough gap (input) {band_gap:.1f} eV")
shift = slab_energy(5.0, eps_static) - slab_energy(5.0, eps_electronic)
print(f"ionic screening (static permittivity), L = 5 nm: {shift:.3f} eV")
print(f"charge width {charge_width:.1f} nm (input) shifts E by "
      f"{width_shift:.3f} eV")
print(f"lateral point-charge constant: unscreened "
      f"{lateral_constant * coulomb / side:.3f} eV, "
      f"divided by eps {lateral_constant * coulomb / side / eps_electronic:.3f} eV")
print(f"L-dependent lateral term at L = 3 nm, size estimate: "
      f"{lateral_bound:.4f} eV")
print(f"q = -1, level depth W (input) = {level_depth:.1f} eV")
print(f"Hartree-level leakage starts at L = {leak_height:.2f} nm "
      f"(vacuum {leak_height - thickness:.2f} nm)")
print(f"there: drop {potential_drop(leak_height):.3f} eV, "
      f"zero-point {zero_point(leak_height):.3f} eV")
print(f"lowest vacuum level by diagonalization = {vacuum_level:.4f} eV")
print("verified")
```

Output:

```
POINT CHARGE IN A 1 x 1 x L CELL (Ewald, units e^2/(4 pi eps0 a))
L/a = 0.8: energy = -1.502384
L/a = 1.0: energy = -1.418649
L/a = 2.0: energy = -0.902921
L/a = 4.0: energy = 0.144263
constant left after removing pi L/(6 a): -1.950132
SELF-CONSISTENT HARTREE SLAB (q = +1, A = 20 bohr^2)
L = 24 bohr: dE/dL computed 0.025195, formula 0.025195 Ha/bohr
L = 48 bohr: dE/dL computed 0.025909, formula 0.025909 Ha/bohr
limit pi q^2/(6A) = 0.026180 Ha/bohr
WORKED EXAMPLE (rough round inputs; E uses electronic permittivity)
e^2/(4 pi eps0) = 1.43996 eV nm
lateral side = 1.50 nm, area = 2.250 nm^2
slab thickness = 1.50 nm
permittivity: electronic 4, static 10
slope = 0.3351 eV/nm = 6.517e-04 Ha/bohr
slope, off-centre sheet (0.5 nm), L 200-210 nm = 0.3351 eV/nm
L = 3 nm (vacuum 1.5 nm): E = 0.346 eV, E - slope*L = -0.660 eV
L = 5 nm (vacuum 3.5 nm): E = 0.850 eV, E - slope*L = -0.826 eV
L = 10 nm (vacuum 8.5 nm): E = 2.381 eV, E - slope*L = -0.970 eV
L = 20 nm (vacuum 18.5 nm): E = 5.654 eV, E - slope*L = -1.048 eV
limit of E - slope*L = -1.131 eV
rise from L = 3 to 5 nm = 0.504 eV
kT at 1200 K = 0.1034 eV
false Boltzmann factor exp(-rise/kT) = 7.62e-03
NEGLECTED EFFECTS (uniform sheet, electronic permittivity, unless stated)
field at sheet, large L: vacuum value 40.2 MV/cm, in slab 10.1 MV/cm
rough breakdown field (input) = 10 MV/cm, ratio 1.01
band tilt over half slab = 0.754 eV, rough gap (input) 6.0 eV
ionic screening (static permittivity), L = 5 nm: -0.165 eV
charge width 0.1 nm (input) shifts E by -0.057 eV
lateral point-charge constant: unscreened -1.872 eV, divided by eps -0.468 eV
L-dependent lateral term at L = 3 nm, size estimate: 0.0036 eV
q = -1, level depth W (input) = 4.0 eV
Hartree-level leakage starts at L = 6.80 nm (vacuum 5.30 nm)
there: drop 4.150 eV, zero-point 0.150 eV
lowest vacuum level by diagonalization = -4.0000 eV
verified
```
